# Comment on Mirror Symmetry in Ballistic Deposition into Blind Holes: a numerical check

```python
"""
Result under test: a blind hole with a SPECULAR nonreactive bottom is exactly half
of a double-length through-hole fed from both ends. With a DIFFUSE nonreactive
bottom this fails when the side wall captures gas (beta > 0).
Symbols: lengths are in units of the hole radius unless marked nm;
depth = hole depth, beta = wall capture probability per hit,
flux = arrivals per area divided by the flux entering the mouth.
Wall re-emission and the entering gas follow the cosine law; no gas collisions.
"""
import numpy as np
from scipy import constants, integrate, optimize

pi = np.pi


def disc_view(x):
    """View factor between equal coaxial discs, separation x."""
    return 0.5 * (2 + x * x - x * np.sqrt(x * x + 4))


def disc_view_slope(x):
    return x - (x * x + 2) / np.sqrt(x * x + 4)


def disc_view_curvature(x):
    return 1 - x * (x * x + 6) / (x * x + 4) ** 1.5


def point_view(r, h):
    """View factor from a bottom point at radius r to the unit mouth disc."""
    return 0.5 * (1 - (h*h + r*r - 1) / np.sqrt((h*h + r*r + 1)**2 - 4*r*r))


def exchange(a, b, h):
    """Area times view factor for coaxial discs of radii a and b."""
    s = h * h + a * a + b * b
    return 0.5 * pi * (s - np.sqrt(np.maximum(s * s - 4 * a * a * b * b, 0)))


def wall_exchange(edges):
    g = exchange(1.0, 1.0, np.abs(edges[:, None] - edges[None, :]))
    matrix = g[1:, :-1] + g[:-1, 1:] - g[:-1, :-1] - g[1:, 1:]
    return matrix + np.diag(2 * pi * np.diff(edges))


def through_half(depth, beta, n=240):
    """Upper half of the double-length hole: wall flux, mid-plane flux, escape."""
    edges = np.linspace(0, 2 * depth, 2 * n + 1)
    area = 2 * pi * np.diff(edges)
    g = exchange(1.0, 1.0, edges)
    one_end = g[:-1] - g[1:]
    source = one_end + one_end[::-1]
    flux = np.linalg.solve(np.diag(area) - (1 - beta) * wall_exchange(edges), source)
    to_mid = exchange(1.0, 1.0, depth - edges[:n + 1])
    ring_to_mid = to_mid[1:] - to_mid[:-1]
    mid = (exchange(1.0, 1.0, depth) + (1 - beta) * ring_to_mid @ flux[:n]) / pi
    escape = 1 - beta * (area[:n] @ flux[:n]) / pi
    return flux[:n], mid, escape


def blind_diffuse(depth, beta, n=240, bottom_beta=0.0):
    """Blind hole, diffuse bottom resolved in radius: wall flux, bottom flux, escape."""
    m = n // 4
    edges = np.linspace(0, depth, n + 1)
    radii = np.linspace(0, 1, m + 1)
    wall_area = 2 * pi * np.diff(edges)
    floor_area = pi * np.diff(radii ** 2)
    g = exchange(1.0, 1.0, edges)
    section = np.diff(exchange(radii[None, :], 1.0, (depth - edges)[:, None]), axis=1)
    cross = section[1:] - section[:-1]
    mouth_floor = section[0]
    mouth_wall = g[:-1] - g[1:]
    pair = np.block([[wall_exchange(edges), cross], [cross.T, np.zeros((m, m))]])
    emit = np.r_[np.full(n, 1 - beta), np.full(m, 1 - bottom_beta)]
    source = np.r_[mouth_wall, mouth_floor]
    area = np.r_[wall_area, floor_area]
    flux = np.linalg.solve(np.diag(area) - pair * emit[None, :], source)
    escape = (source * emit) @ flux / pi
    return flux[:n], floor_area @ flux[n:] / pi, escape


def bands(flux):
    return flux.reshape(10, -1).mean(axis=1)


def cosine_direction(rng, size):
    s2 = rng.random(size)
    phi = 2 * pi * rng.random(size)
    s = np.sqrt(s2)
    return np.sqrt(1 - s2), s * np.cos(phi), s * np.sin(phi)


def trace(depth, beta, specular, count, seed):
    """Three-dimensional ray tracing of a blind hole with a real bottom."""
    rng = np.random.default_rng(seed)
    x, y, z = np.sqrt(rng.random(count)), np.zeros(count), np.zeros(count)
    w, u, v = cosine_direction(rng, count)
    deposits = np.zeros(10)
    escaped, hits, cosine_sum = 0, 0, 0.0
    while x.size:
        a = u * u + v * v + 1e-300
        b = x * u + y * v
        c = x * x + y * y - 1
        t = (-b + np.sqrt(np.maximum(b * b - a * c, 0))) / a
        zh = z + t * w
        floor = zh > depth
        wall = (zh >= 0) & ~floor
        escaped += int(np.sum(zh < 0))
        # arrivals on the bottom
        tf = (depth - z[floor]) / w[floor]
        xf, yf = x[floor] + tf * u[floor], y[floor] + tf * v[floor]
        hits += xf.size
        cosine_sum += w[floor].sum()
        if specular:
            uf, vf, wf = u[floor], v[floor], -w[floor]
        else:
            up, uf, vf = cosine_direction(rng, xf.size)
            wf = -up
        # arrivals on the side wall
        xw, yw = x[wall] + t[wall] * u[wall], y[wall] + t[wall] * v[wall]
        zw = zh[wall]
        stick = rng.random(zw.size) < beta
        deposits += np.histogram(zw[stick], bins=10, range=(0, depth))[0]
        xw, yw, zw = xw[~stick], yw[~stick], zw[~stick]
        rad = np.hypot(xw, yw)
        xw, yw = xw / rad, yw / rad
        inward, along, axial = cosine_direction(rng, zw.size)
        uw = -inward * xw - along * yw
        vw = -inward * yw + along * xw
        x, y = np.r_[xf, xw], np.r_[yf, yw]
        z = np.r_[np.full(xf.size, depth), zw]
        u, v, w = np.r_[uf, uw], np.r_[vf, vw], np.r_[wf, axial]
    return deposits, escaped / count, hits, cosine_sum / hits


# ---- view factors from their surface-integral definition ----
h0, r0 = 1.3, 0.6
num_point = integrate.dblquad(
    lambda p, q: h0**2 * q / (pi * (q*q + r0*r0 - 2*q*r0*np.cos(p) + h0**2)**2),
    0, 1, 0, 2 * pi)[0]
num_wall = integrate.dblquad(
    lambda p, q: h0 * (1 - q*np.cos(p)) * q
    / (pi * (q*q + 1 - 2*q*np.cos(p) + h0**2)**2), 0, 1, 0, 2 * pi)[0]
num_kernel = integrate.quad(
    lambda p: (1 - np.cos(p))**2 / (pi * (2*(1 - np.cos(p)) + h0**2)**2), 0, 2*pi)[0]
assert abs(num_point - point_view(r0, h0)) < 1e-7
assert abs(num_wall + 0.5 * disc_view_slope(h0)) < 1e-7
assert abs(num_kernel - 0.5 * disc_view_curvature(h0)) < 1e-7
for outer in (0.4, 1.0):
    num_disc = integrate.quad(lambda r: 2*pi*r*point_view(r, h0), 0, outer)[0]
    assert abs(num_disc - exchange(outer, 1.0, h0)) < 1e-8
assert abs(exchange(1.0, 1.0, h0) / pi - disc_view(h0)) < 1e-12

# ---- worked example: illustrative values, not data for a particular process ----
radius_nm, depth_nm, beta = 100.0, 600.0, 0.3
pressure_torr, temperature, collision_nm, flat_nm = 0.5, 700.0, 0.45, 5.0
depth = depth_nm / radius_nm
mir_flux, mir_bottom, mir_escape = through_half(depth, beta)
dif_flux, dif_bottom, dif_escape = blind_diffuse(depth, beta)
mir, dif = bands(mir_flux), bands(dif_flux)
mir_coarse = bands(through_half(depth, beta, 120)[0])
dif_coarse = bands(blind_diffuse(depth, beta, 120)[0])
mesh_shift = max(np.max(np.abs(mir_coarse/mir - 1)), np.max(np.abs(dif_coarse/dif - 1)))
assert mesh_shift < 0.005

# ---- ray tracing against the balance equations ----
count = 1_000_000
mc = {}
for name, specular, ref, bottom, escape, seed in (
        ("specular", True, mir, mir_bottom, mir_escape, 11),
        ("diffuse", False, dif, dif_bottom, dif_escape, 12)):
    dep, esc, hits, mean_cos = trace(depth, beta, specular, count, seed)
    scale = count * beta * 2 * depth / 10
    band, err = dep / scale, np.sqrt(dep) / scale
    assert np.all(np.abs(band - ref) < 5 * err + 0.001 * ref)
    assert abs(esc - escape) < 5 * np.sqrt(esc * (1 - esc) / count) + 1e-4
    # repeated visits by one molecule widen the counting variance (factor 2)
    assert abs(hits / count - bottom) < 5 * np.sqrt(2 * hits) / count + 0.001 * bottom
    mc[name] = (band[-1], err[-1], mean_cos, 0.236 / np.sqrt(hits))
gap = mc["diffuse"][0] - mc["specular"][0]
assert abs(gap) > 5 * np.hypot(mc["diffuse"][1], mc["specular"][1])

# ---- arriving gas is beamed when beta > 0 and isotropic when beta = 0 ----
assert mc["specular"][2] > 2 / 3 + 5 * mc["specular"][3]
cos_inert = trace(depth, 0.0, True, 100_000, 13)[3]
assert abs(cos_inert - 2 / 3) < 0.005
assert np.max(mir_flux) < 1
assert abs(bands(blind_diffuse(depth, 1e-4)[0])[-1]
           / bands(through_half(depth, 1e-4)[0])[-1] - 1) < 1e-3

# ---- fully capturing wall: closed forms ----


def escape_diffuse(x):
    return integrate.quad(lambda r: 2 * r * point_view(r, x)**2, 0, 1)[0]


def corner_pair(x):
    direct = -0.5 * disc_view_slope(x)
    return 2 * direct, direct + 0.5 * point_view(1.0, x)


full_mir, full_dif = through_half(depth, 1.0), blind_diffuse(depth, 1.0)
assert abs(full_mir[2] / disc_view(2 * depth) - 1) < 1e-6
assert abs(full_dif[2] / escape_diffuse(depth) - 1) < 1e-3
corner_mir, corner_dif = corner_pair(depth)
for flux, closed in ((full_mir[0], corner_mir), (full_dif[0], corner_dif)):
    assert abs((1.5 * flux[-1] - 0.5 * flux[-2]) / closed - 1) < 0.02
far = corner_pair(200.0)
assert abs(far[1] / far[0] / (200.0 / 4 + 0.5) - 1) < 0.01
cross = optimize.brentq(lambda x: disc_view(2 * x) - escape_diffuse(x), 0.1, 1.0)
cross_mir, cross_dif = corner_pair(cross)
assert abs(cross_mir - cross_dif) > 0.05

# ---- consequence and neglected effects ----
beta_fit = optimize.brentq(
    lambda b: bands(through_half(depth, b, 120)[0])[-1] - dif_coarse[-1], 0.05, 0.9)
reactive = bands(blind_diffuse(depth, beta, bottom_beta=beta)[0])[-1]
narrow = bands(blind_diffuse(depth_nm / (radius_nm - flat_nm), beta)[0])[-1]
beta_low = bands(blind_diffuse(depth, 0.9 * beta)[0])[-1]
pressure = pressure_torr * constants.torr
free_path_um = 1e6 * constants.k * temperature / (
    np.sqrt(2) * pi * (collision_nm * 1e-9)**2 * pressure)

print(f"hole diameter {2*radius_nm:.0f} nm, depth {depth_nm:.0f} nm, beta {beta:.2f}")
print(f"pressure {pressure_torr:.2f} Torr, temperature {temperature:.0f} K")
print(f"collision diameter {collision_nm:.2f} nm, flat film {flat_nm:.1f} nm")
print("wall flux / mouth flux: depth band (nm), mirror, diffuse, diffuse/mirror")
for k in (0, 2, 4, 6, 7, 8, 9):
    lo, hi = k * depth_nm / 10, (k + 1) * depth_nm / 10
    print(f"  {lo:.0f}-{hi:.0f} nm: {mir[k]:.5f} {dif[k]:.5f} {dif[k]/mir[k]:.4f}")
print(f"bottom flux / mouth flux: mirror {mir_bottom:.5f}, diffuse {dif_bottom:.5f}")
print(f"escaping fraction: mirror {mir_escape:.5f}, diffuse {dif_escape:.5f}")
print(f"mean coverage on lowest tenth, as equivalent thickness (not a continuous film): mirror {flat_nm*mir[-1]:.4f} nm, "
      f"diffuse {flat_nm*dif[-1]:.4f} nm")
print(f"largest band shift, 120 to 240 wall rings: {100*mesh_shift:.4f} %")
for name in ("specular", "diffuse"):
    q = mc[name]
    print(f"ray tracing, {name} bottom, lowest tenth: {q[0]:.5f} +- {q[1]:.5f}")
print(f"rays traced per bottom type: {count}")
print(f"mean arrival cosine at specular bottom: {mc['specular'][2]:.4f} "
      f"+- {mc['specular'][3]:.4f}")
print(f"same with beta = 0: {cos_inert:.4f}; isotropic value {2/3:.4f}")
print(f"brightness of wall next to mid-plane / mouth: {(1-beta)*mir_flux[-1]:.4f}")
print(f"beta inferred by wrong mirror fit: {beta_fit:.4f}")
print("lowest-tenth flux ratio diffuse/mirror, beta = 0.01, 0.1, 0.3, 1:")
for aspect in (0.25, 1, 3, 10):
    row = [bands(blind_diffuse(2*aspect, b, 200)[0])[-1]
           / bands(through_half(2*aspect, b, 200)[0])[-1] for b in (0.01, 0.1, 0.3, 1.0)]
    print(f"  depth/diameter {aspect:g}: " + " ".join(f"{q:.4f}" for q in row))
print(f"beta=1, example depth, corner flux: mirror {corner_mir:.5f}, "
      f"diffuse {corner_dif:.5f}")
print(f"beta=1, example depth, escape: mirror {disc_view(2*depth):.6f}, "
      f"diffuse {escape_diffuse(depth):.6f}")
print(f"beta=1, equal total uptake at depth/diameter {cross/2:.4f}, "
      f"escape {disc_view(2*cross):.4f}")
print(f"  corner flux there: mirror {cross_mir:.4f}, diffuse {cross_dif:.4f}")
print("neglected effects, change of lowest-tenth flux in the diffuse hole:")
print(f"  bottom as reactive as wall: {100*(reactive/dif[-1]-1):.2f} %")
print(f"  radius narrowed by {flat_nm:.0f} nm everywhere: {100*(narrow/dif[-1]-1):.2f} %")
print(f"  beta lower by a tenth ({0.9*beta:.2f}): {100*(beta_low/dif[-1]-1):.2f} %")
print(f"mean free path {free_path_um:.1f} um, "
      f"depth / free path {depth_nm*1e-3/free_path_um:.5f}")
print("success")
```

Running it gives:

```
hole diameter 200 nm, depth 600 nm, beta 0.30
pressure 0.50 Torr, temperature 700 K
collision diameter 0.45 nm, flat film 5.0 nm
wall flux / mouth flux: depth band (nm), mirror, diffuse, diffuse/mirror
  0-60 nm: 0.54984 0.54896 0.9984
  120-180 nm: 0.27693 0.27583 0.9960
  240-300 nm: 0.14968 0.14898 0.9954
  360-420 nm: 0.09049 0.09164 1.0127
  420-480 nm: 0.07469 0.07796 1.0438
  480-540 nm: 0.06508 0.07197 1.1059
  540-600 nm: 0.06053 0.07297 1.2055
bottom flux / mouth flux: mirror 0.08069, diffuse 0.08615
escaping fraction: mirror 0.29022, diffuse 0.28339
mean coverage on lowest tenth, as equivalent thickness (not a continuous film): mirror 0.3027 nm, diffuse 0.3648 nm
largest band shift, 120 to 240 wall rings: 0.0114 %
ray tracing, specular bottom, lowest tenth: 0.06047 +- 0.00041
ray tracing, diffuse bottom, lowest tenth: 0.07339 +- 0.00045
rays traced per bottom type: 1000000
mean arrival cosine at specular bottom: 0.8070 +- 0.0008
same with beta = 0: 0.6671; isotropic value 0.6667
brightness of wall next to mid-plane / mouth: 0.0419
beta inferred by wrong mirror fit: 0.2646
lowest-tenth flux ratio diffuse/mirror, beta = 0.01, 0.1, 0.3, 1:
  depth/diameter 0.25: 0.9985 0.9852 0.9578 0.8772
  depth/diameter 1: 1.0023 1.0194 1.0472 1.1417
  depth/diameter 3: 1.0097 1.0721 1.2055 1.7217
  depth/diameter 10: 1.0248 1.2961 1.9410 2.6148
beta=1, example depth, corner flux: mirror 0.00833, diffuse 0.01699
beta=1, example depth, escape: mirror 0.006850, diffuse 0.000694
beta=1, equal total uptake at depth/diameter 0.2896, escape 0.3322
  corner flux there: mirror 0.5424, diffuse 0.4517
neglected effects, change of lowest-tenth flux in the diffuse hole:
  bottom as reactive as wall: -24.10 %
  radius narrowed by 5 nm everywhere: -11.44 %
  beta lower by a tenth (0.27): 14.95 %
mean free path 161.1 um, depth / free path 0.00372
success
```
